# Kinetic temperature of a collisionless gas between two diffuse plates: test program

```python
# Result under test: a steady, collisionless monatomic gas without mean flow
# between fully diffuse plates at T1 and T2 has the uniform kinetic
# temperature sqrt(T1*T2).
# Symbols: n1, n2 = densities of the streams leaving plates 1 and 2;
# p = pressure in the gap; q = heat flux from plate 1 to plate 2;
# a1, a2 = accommodation coefficients of the plates.
import numpy as np
from scipy import constants as const

k = const.k


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def stream_moments(temperature, mass):
    """Moments of a unit-density half-Maxwellian, by 3D quadrature."""
    x, w = np.polynomial.legendre.leggauss(60)
    side, w_side = 9 * x, 9 * w
    normal, w_normal = 4.5 * (x + 1), 4.5 * w
    s = np.sqrt(k * temperature / mass)
    vx, vy, vz = np.meshgrid(side * s, side * s, normal * s, indexing="ij")
    weight = (w_side[:, None, None] * w_side[None, :, None]
              * w_normal[None, None, :]) * s**3
    v2 = vx**2 + vy**2 + vz**2
    f = 2 * (mass / (2 * np.pi * k * temperature))**1.5
    f = f * np.exp(-mass * v2 / (2 * k * temperature)) * weight
    return {"density": f.sum(), "flux": (f * vz).sum(),
            "vx2": (f * vx**2).sum(), "vz2": (f * vz**2).sum(),
            "v2": (f * v2).sum(), "v4": (f * v2**2).sum(),
            "energy_flux": (f * vz * mass * v2 / 2).sum()}


def bouncing_atoms(plate_t, diffuse_share, atoms, duration, seed):
    """Free flights between plates at z=0 and z=1, in units with k/m = 1.
    The start is a Maxwellian at the arithmetic mean temperature.
    Returns final positions and v^2/3 of all atoms."""
    rng = np.random.default_rng(seed)
    plate_t = np.array(plate_t, float)
    diffuse_share = np.array(diffuse_share, float)
    z = rng.random(atoms)
    v = rng.normal(size=atoms) * np.sqrt(plate_t.mean())
    source_t = np.full(atoms, plate_t.mean())
    left = np.full(atoms, float(duration))
    final_z, final_v, final_t = [], [], []
    while z.size:
        flight = np.where(v > 0, 1 - z, z) / np.abs(v)
        hit = flight < left
        done = ~hit
        final_z.append(z[done] + v[done] * left[done])
        final_v.append(v[done])
        final_t.append(source_t[done])
        v, source_t = v[hit], source_t[hit]
        left = left[hit] - flight[hit]
        plate = (v > 0).astype(int)
        z = plate.astype(float)
        diffuse = rng.random(v.size) < diffuse_share[plate]
        fresh = np.sqrt(-2 * plate_t[plate] * np.log1p(-rng.random(v.size)))
        speed = np.where(diffuse, fresh, np.abs(v))
        source_t = np.where(diffuse, plate_t[plate], source_t)
        v = np.where(plate == 0, speed, -speed)
    z, v = np.concatenate(final_z), np.concatenate(final_v)
    source_t = np.concatenate(final_t)
    # velocity along the plates keeps the distribution of the last diffuse wall
    sideways2 = -2 * source_t * np.log1p(-rng.random(atoms))
    return z, (v**2 + sideways2) / 3


def mixed_wall_temperature(t1, t2, a1, a2):
    """Derived result for walls that are part diffuse and part specular."""
    w1, w2 = a1 * (2 - a2), a2 * (2 - a1)
    r1, r2 = np.sqrt(t1), np.sqrt(t2)
    return (w1 * r1 + w2 * r2) / (w1 / r1 + w2 / r2)


def bgk_profile(t1, t2, rate, cells):
    """Steady BGK relaxation model with diffuse plates at z=0 (t1), z=1 (t2).
    Units: gap = 1, k/m = 1. rate = collision frequency."""
    x, w = np.polynomial.legendre.leggauss(140)
    low, high = np.log(1e-7), np.log(11.0)
    v = np.exp(low + (high - low) * (x + 1) / 2)
    w = w * (high - low) / 2 * v

    def maxwell(t):
        g = np.exp(-v**2 / (2 * t)) / np.sqrt(2 * np.pi * t)
        return np.array([g, 2 * t * g])

    def emitted(t, flux):
        shape = maxwell(t)
        return flux * shape / np.sum(w * v * shape[0])

    tau = rate / cells / v
    survive, average = np.exp(-tau), -np.expm1(-tau) / tau
    density, temp, flux2 = np.ones(cells), np.ones(cells), 0.4
    for _ in range(60):
        local = [density[i] * maxwell(temp[i]) for i in range(cells)]
        total = np.zeros((cells, 2, v.size))
        stream = emitted(t2, flux2)
        for i in reversed(range(cells)):
            total[i] += local[i] + (stream - local[i]) * average
            stream = local[i] + (stream - local[i]) * survive
        stream = emitted(t1, np.sum(w * v * stream[0]))
        for i in range(cells):
            total[i] += local[i] + (stream - local[i]) * average
            stream = local[i] + (stream - local[i]) * survive
        flux2 = np.sum(w * v * stream[0])
        density = total[:, 0] @ w
        new_temp = (total[:, 0] @ (w * v**2) + total[:, 1] @ w) / (3 * density)
        change = np.max(np.abs(new_temp - temp))
        temp = new_temp
        scale = density.mean()
        density, flux2 = density / scale, flux2 / scale
    assert change < 1e-9
    return temp


# ---- example inputs: rough values for a stage-to-wafer gap ----
T1, T2 = 600.0, 300.0
gap, radius = 0.2e-3, 100e-3
p = 5e-3 * const.torr
mass = 40 * const.atomic_mass
diameter = 0.36e-9
a1, a2 = 0.9, 0.8

# ---- derived formulas for the example ----
T_geo, T_arith = np.sqrt(T1 * T2), (T1 + T2) / 2
n = p / (k * T_geo)
c1, c2 = (np.sqrt(8 * k * t / (np.pi * mass)) for t in (T1, T2))
q = p * (c1 - c2)
v4_ratio = (T1 + T2) / T_geo - 1

# ---- the same quantities from velocity quadrature ----
m1, m2 = stream_moments(T1, mass), stream_moments(T2, mass)
assert close(m1["density"], 1, 1e-9) and close(m2["density"], 1, 1e-9)
for t, moments in ((T1, m1), (T2, m2)):
    assert close(moments["flux"], np.sqrt(2 * k * t / (np.pi * mass)), 1e-8)
n1 = n * m2["flux"] / (m1["flux"] + m2["flux"])
n2 = n - n1
gamma = n1 * m1["flux"]
assert close(n1 / n2, np.sqrt(T2 / T1), 1e-8)


def mean(name):
    return (n1 * m1[name] + n2 * m2[name]) / n


T_quad = mass * mean("v2") / (3 * k)
assert close(T_quad, T_geo, 1e-8)
assert close(n * mass * mean("vz2"), p, 1e-8)
assert close(n * mass * mean("vx2"), p, 1e-8)
q_quad = n1 * m1["energy_flux"] - n2 * m2["energy_flux"]
assert close(q_quad, q, 1e-7)
assert close(2 * k * gamma * (T1 - T2), q_quad, 1e-7)
crossing_energy = (n1 * m1["energy_flux"] + n2 * m2["energy_flux"]) / (2 * gamma)
assert close(crossing_energy, k * (T1 + T2), 1e-8)
v4_quad = mean("v4") / (15 * (k * T_quad / mass)**2)
assert close(v4_quad, v4_ratio, 1e-8)
equal_density_flow = (m1["flux"] - m2["flux"]) / 2
assert equal_density_flow > 0.01 * m1["flux"]

# ---- steady state and uniformity from bouncing atoms ----
hot, cold = 4.0, 1.0
z, energy_t = bouncing_atoms((hot, cold), (1, 1), 150000, 80, 1)
sim_t = energy_t.mean()
sim_error = energy_t.std() / np.sqrt(z.size)
# tolerances cover sampling noise and the slow atoms not yet renewed
assert close(sim_t, np.sqrt(hot * cold), 0.02)
slab = np.minimum((5 * z).astype(int), 4)
slab_t = np.array([energy_t[slab == i].mean() for i in range(5)])
slab_n = np.bincount(slab, minlength=5) * 5 / z.size
assert np.all(np.abs(slab_t / np.sqrt(hot * cold) - 1) < 0.04)
assert np.all(np.abs(slab_n - 1) < 0.03)
mixed_results = []
for shares, seed in (((0.5, 0.5), 2), ((1.0, 0.3), 3)):
    _, values = bouncing_atoms((hot, cold), shares, 100000, 80, seed)
    formula = mixed_wall_temperature(hot, cold, *shares)
    assert close(values.mean(), formula, 0.025)
    mixed_results.append((shares, values.mean(), formula))

# ---- size of neglected effects for the example ----
path = 1 / (np.sqrt(2) * np.pi * diameter**2 * n)
knudsen = path / gap
rate = np.sqrt(8 / np.pi) / knudsen
u1, u2 = T1 / T_geo, T2 / T_geo
assert np.max(np.abs(bgk_profile(u1, u2, 1e-10, 20) - 1)) < 1e-5
coarse, fine = bgk_profile(u1, u2, rate, 20), bgk_profile(u1, u2, rate, 40)
quarters_coarse = T_geo * coarse.reshape(4, -1).mean(axis=1)
quarters = T_geo * fine.reshape(4, -1).mean(axis=1)
mesh_shift = np.max(np.abs(quarters - quarters_coarse))
assert mesh_shift < 0.1
rarer = bgk_profile(u1, u2, rate / 10, 40)
dev, dev_rarer = (T_geo * np.max(np.abs(t - 1)) for t in (fine, rarer))
assert dev < (T_arith - T_geo) / 2
assert dev_rarer < 0.25 * dev

T_mixed = mixed_wall_temperature(T1, T2, a1, a2)
Ta, Tb = np.linalg.solve([[1, -(1 - a1)], [-(1 - a2), 1]], [a1 * T1, a2 * T2])
T_partial = np.sqrt(Ta * Tb)
edge_share = (gap / 2) / np.hypot(radius, gap / 2)
radiation = const.sigma * (T1**4 - T2**4)

print(f"Plate temperatures T1, T2: {T1:.0f}, {T2:.0f} K")
print(f"Gap: {gap*1e3:.2f} mm; plate radius: {radius*1e3:.0f} mm")
print(f"Pressure in gap: {p/const.torr*1e3:.2f} mTorr")
print(f"Atom mass: {mass/const.atomic_mass:.0f} u; "
      f"diameter: {diameter*1e9:.2f} nm")
print(f"Geometric mean sqrt(T1 T2): {T_geo:.2f} K")
print(f"Kinetic temperature by quadrature: {T_quad:.2f} K")
print(f"Arithmetic mean: {T_arith:.2f} K; excess: {T_arith-T_geo:.2f} K")
print(f"Total density n: {n*1e-6:.4e} cm^-3")
print(f"Stream density n1 (from hot plate): {n1*1e-6:.4e} cm^-3")
print(f"Stream density n2 (from cold plate): {n2*1e-6:.4e} cm^-3")
print(f"Density ratio n1/n2: {n1/n2:.4f}")
print(f"Mean speeds c1, c2: {c1:.1f}, {c2:.1f} m/s")
print(f"One-way particle flux: {gamma*1e-4:.4e} cm^-2 s^-1")
print(f"Heat flux, formula: {q*0.1:.3f} mW/cm^2")
print(f"Heat flux, quadrature: {q_quad*0.1:.3f} mW/cm^2")
print(f"Mean energy per crossing / 2k: {crossing_energy/(2*k):.2f} K")
print(f"<v^4> relative to Maxwellian: {v4_quad:.4f}")
print(f"Net drift if n1 = n2: {equal_density_flow:.2f} m/s")
print(f"Simulation, plates at {hot:.0f} and {cold:.0f} (reduced units):")
print(f"  kinetic temperature: {sim_t:.3f}, standard error {sim_error:.3f}")
print(f"  geometric, arithmetic mean: {np.sqrt(hot*cold):.3f}, "
      f"{(hot+cold)/2:.3f}")
print("  temperature in 5 slabs, hot to cold:",
      " ".join(f"{t:.3f}" for t in slab_t))
print("  relative density in 5 slabs:",
      " ".join(f"{d:.3f}" for d in slab_n))
for shares, simulated, formula in mixed_results:
    print(f"  diffuse shares {shares[0]}, {shares[1]}: "
          f"simulated {simulated:.3f}, formula {formula:.3f}")
print(f"Mean free path: {path*1e3:.2f} mm; Knudsen number: {knudsen:.1f}")
print("BGK temperature in 4 quarters, hot to cold:",
      " ".join(f"{t:.2f}" for t in quarters), "K")
print(f"BGK mesh shift of quarter means, 20 to 40 cells: {mesh_shift:.4f} K")
print(f"BGK largest cell-average deviation from sqrt(T1 T2): {dev:.2f} K")
print(f"Same with ten times fewer collisions: {dev_rarer:.2f} K")
print(f"Accommodation coefficients a1, a2: {a1}, {a2}")
print(f"Diffuse-specular walls, gas temperature: {T_mixed:.2f} K, "
      f"shift {T_mixed-T_geo:+.2f} K")
print(f"Partial energy exchange, emission Ta, Tb: {Ta:.2f}, {Tb:.2f} K")
print(f"Partial energy exchange, gas temperature: {T_partial:.2f} K, "
      f"shift {T_partial-T_geo:+.2f} K")
print(f"Share of atoms at centre direct from edge if none collide: "
      f"{edge_share*100:.3f} %")
print(f"Black-body radiative heat flux: {radiation*0.1:.1f} mW/cm^2")
print("all tests passed")
```

Output:

```
Plate temperatures T1, T2: 600, 300 K
Gap: 0.20 mm; plate radius: 100 mm
Pressure in gap: 5.00 mTorr
Atom mass: 40 u; diameter: 0.36 nm
Geometric mean sqrt(T1 T2): 424.26 K
Kinetic temperature by quadrature: 424.26 K
Arithmetic mean: 450.00 K; excess: 25.74 K
Total density n: 1.1380e+14 cm^-3
Stream density n1 (from hot plate): 4.7139e+13 cm^-3
Stream density n2 (from cold plate): 6.6664e+13 cm^-3
Density ratio n1/n2: 0.7071
Mean speeds c1, c2: 563.6, 398.5 m/s
One-way particle flux: 1.3283e+18 cm^-2 s^-1
Heat flux, formula: 11.003 mW/cm^2
Heat flux, quadrature: 11.003 mW/cm^2
Mean energy per crossing / 2k: 450.00 K
<v^4> relative to Maxwellian: 1.1213
Net drift if n1 = n2: 41.27 m/s
Simulation, plates at 4 and 1 (reduced units):
  kinetic temperature: 1.996, standard error 0.006
  geometric, arithmetic mean: 2.000, 2.500
  temperature in 5 slabs, hot to cold: 2.016 1.986 1.993 1.980 2.005
  relative density in 5 slabs: 1.004 0.995 1.002 1.006 0.994
  diffuse shares 0.5, 0.5: simulated 1.994, formula 2.000
  diffuse shares 1.0, 0.3: simulated 3.212, formula 3.217
Mean free path: 15.26 mm; Knudsen number: 76.3
BGK temperature in 4 quarters, hot to cold: 428.48 425.98 423.55 420.99 K
BGK mesh shift of quarter means, 20 to 40 cells: 0.0001 K
BGK largest cell-average deviation from sqrt(T1 T2): 5.45 K
Same with ten times fewer collisions: 0.85 K
Accommodation coefficients a1, a2: 0.9, 0.8
Diffuse-specular walls, gas temperature: 439.38 K, shift +15.12 K
Partial energy exchange, emission Ta, Tb: 575.51, 355.10 K
Partial energy exchange, gas temperature: 452.07 K, shift +27.80 K
Share of atoms at centre direct from edge if none collide: 0.100 %
Black-body radiative heat flux: 689.0 mW/cm^2
all tests passed
```
